Dear colleague,

Between two oppositely magnetised domains of a uniaxial ferromagnet, the planar wall of least energy has the width $\pi\sqrt{A/K}$ and the energy $4\sqrt{AK}$ per area, where $A$ is the exchange stiffness and $K$ the anisotropy constant. You can derive both from four premises, which also fix the range in which they hold. The units are SI.

1. The magnet is a continuum with magnetisation $\mathbf M=M_s\mathbf m$, where $|\mathbf m|=1$ and $M_s$ is uniform.
2. The medium is infinite, and $\mathbf m$ is a continuous, piecewise smooth function of $x$ alone. There is no applied field and no field from distant surfaces, so the magnetic field $\mathbf H$ vanishes deep inside the domains.
3. The energy density is the sum of an exchange, an anisotropy and a magnetostatic term, with uniform constants $A>0$ and $K>0$ and the easy axis along $z$:
$$e=A\left|\frac{d\mathbf m}{dx}\right|^2+K\,(1-m_z^2)-\frac{\mu_0}{2}\,\mathbf M\cdot\mathbf H .$$
4. The magnetisation tends to $+z$ for $x\to-\infty$ and to $-z$ for $x\to+\infty$.

A uniform domain along $\pm z$ has $e=0$, so the wall energy per area is $\sigma=\int_{-\infty}^{\infty}e\,dx$. A prime will denote $d/dx$.

## Problem 1. The plane of rotation

Write $\mathbf m=(\sin\theta\cos\varphi,\ \sin\theta\sin\varphi,\ \cos\theta)$, with $0\le\theta\le\pi$ measured from the easy axis and $\varphi$ measured from the wall normal $x$. Express $\sigma$ through $\theta(x)$ and $\varphi(x)$, and find the best $\varphi(x)$ for a given $\theta(x)$.

**Solution.** For fields that depend on $x$ alone, the magnetostatic equation $\nabla\times\mathbf H=0$ makes $H_y$ and $H_z$ constant, and $\nabla\cdot(\mathbf H+\mathbf M)=0$ makes $H_x+M_x$ constant. Deep in the domains both $\mathbf H$ and $M_x$ vanish, so all three constants are zero and

$$\mathbf H=-M_s m_x\,\hat{\mathbf x}.$$

The magnetostatic energy density is therefore $K_d m_x^2$, with $K_d=\mu_0M_s^2/2$. Differentiating the components of $\mathbf m$ and adding the squares gives $|\mathbf m'|^2=\theta'^2+\sin^2\theta\,\varphi'^2$. Hence

$$\sigma=\int_{-\infty}^{\infty}\left[A\theta'^2+A\sin^2\theta\,\varphi'^2+\left(K+K_d\cos^2\varphi\right)\sin^2\theta\right]dx. \tag{1}$$

The two terms that contain $\varphi$ are non-negative, and both vanish for the constant values $\varphi=\pm\pi/2$. The magnetisation then turns within the plane of the wall, which is the definition of a **Bloch wall**. It has $m_x=0$, carries no magnetic charge $-\nabla\cdot\mathbf M$, and produces no field $\mathbf H$. The two signs of $\varphi$ are two senses of rotation with equal energy. What remains to be minimised is

$$\sigma=\int_{-\infty}^{\infty}\left(A\theta'^2+K\sin^2\theta\right)dx,\qquad \theta(-\infty)=0,\quad\theta(+\infty)=\pi. \tag{2}$$

Since $M_s$ has dropped out, the width and energy of the Bloch wall are set by $A$ and $K$.

## Problem 2. A trial wall

Let $\theta$ rise linearly from $0$ to $\pi$ over a distance $w$ and be constant outside. Find the best $w$ and the corresponding energy.

**Solution.** Inside the ramp $\theta'=\pi/w$, and the average of $\sin^2\theta$ is $1/2$. Equation (2) becomes

$$\sigma(w)=\frac{\pi^2A}{w}+\frac{Kw}{2}.$$

The exchange term falls as the wall widens, and the anisotropy term grows. Setting $d\sigma/dw=-\pi^2A/w^2+K/2$ to zero gives $w=\sqrt2\,\pi\delta$, where

$$\delta=\sqrt{\frac AK} \tag{3}$$

is the **wall parameter**. It is a length, because $A$ is measured in J/m and $K$ in J/m³. At this width the two terms are equal, and their sum is $\pi\sqrt{2AK}$, or 4.44 times $\sqrt{AK}$. The ramp meets the boundary conditions, so this value is an upper bound on the least wall energy.

## Problem 3. The least energy

Without assuming a shape, find a lower bound on the energy (2) and the condition under which a profile reaches it.

**Solution.** Complete the square in the integrand:

$$A\theta'^2+K\sin^2\theta=\left(\sqrt A\,\theta'-\sqrt K\sin\theta\right)^2+2\sqrt{AK}\,\theta'\sin\theta .$$

The last term is the derivative of $-2\sqrt{AK}\cos\theta$, so its integral is fixed by the boundary values:

$$2\sqrt{AK}\,\bigl[-\cos\theta\bigr]_{\theta=0}^{\theta=\pi}=4\sqrt{AK}.$$

For any admissible profile, then,

$$\sigma=4\sqrt{AK}+\int_{-\infty}^{\infty}\left(\sqrt A\,\theta'-\sqrt K\sin\theta\right)^2dx\ \ge\ 4\sqrt{AK}. \tag{4}$$

Equality requires the bracket to vanish along the whole wall, which is the first-order equation

$$\theta'=\frac{\sin\theta}{\delta}. \tag{5}$$

The terms dropped in Problem 1 were non-negative. A solution of (5) that meets the boundary conditions, taken with $\varphi=\pm\pi/2$, is therefore a global minimum among all the walls that the four premises allow.

## Problem 4. The profile

Solve (5). Find the components of $\mathbf m$ and the distribution of the energy across the wall.

**Solution.** A continuous $\theta$ that runs from $0$ to $\pi$ passes through $\pi/2$ at some point $x_0$. The right side of (5) has a bounded derivative with respect to $\theta$, so by the uniqueness theorem for ordinary differential equations this point determines the solution. Separate the variables and use $d\ln\tan(\theta/2)/d\theta=1/\sin\theta$:

$$\ln\tan\frac\theta2=\frac{x-x_0}{\delta}.$$

The energy does not depend on $x_0$, because the medium is uniform. With the choice $x_0=0$,

$$\boxed{\theta(x)=2\arctan e^{x/\delta}} \tag{6}$$

This function tends to $0$ on the left and to $\pi$ on the right, so the bound (4) is reached and the Bloch wall has the energy per area

$$\boxed{\sigma_B=4\sqrt{AK}} \tag{7}$$

The best ramp of Problem 2 lies 11 % above this minimum.

For the components put $t=\tan(\theta/2)=e^{x/\delta}$ into $\cos\theta=(1-t^2)/(1+t^2)$ and $\sin\theta=2t/(1+t^2)$:

$$m_z=-\tanh\frac x\delta,\qquad m_y=\pm\,\mathrm{sech}\,\frac x\delta,\qquad m_x=0 .$$

Squaring (5) gives $A\theta'^2=K\sin^2\theta$, so the exchange and anisotropy energy densities are equal at each point. Their sum is

$$e(x)=2\,\mathrm{sech}^2(x/\delta)\,K. \tag{8}$$

Its integral over all $x$ is $4\delta K=4\sqrt{AK}$, in agreement with (7), and each of the two contributions supplies half of it.

## Problem 5. The width

The profile (6) approaches the domains exponentially, so a width needs a definition. Define the **wall width** $\Delta$ as the distance over which the tangent to $\theta(x)$ at the centre rises from $0$ to $\pi$. Find $\Delta$, the share of the energy and of the rotation that it contains, and its relation to widths read from $m_z$ or $m_y$. Then express $A$ and $K$ through $\Delta$ and $\sigma_B$.

**Solution.** At the centre $\sin\theta=1$, and (5) gives the slope $1/\delta$. The tangent $\pi/2+x/\delta$ reaches $0$ and $\pi$ at $x=-\pi\delta/2$ and $x=+\pi\delta/2$, so

$$\boxed{\Delta=\pi\delta=\pi\sqrt{\frac AK}} \tag{9}$$

Integrating (8) over a centred slab of thickness $L$ and dividing by $\sigma_B$ gives the fraction of the energy inside it:

$$p=\tanh\frac{L}{2\delta}. \tag{10}$$

For $L=\Delta$ this is $\tanh(\pi/2)$, or 91.7 %. Across the same slab the magnetisation turns through $4\arctan e^{\pi/2}-\pi$, which is 133 degrees.

If you record $m_z$, its central slope is $-1/\delta$, and its tangent runs from $+1$ to $-1$ over the distance $2\delta$. If you record $m_y$, its magnitude falls to one half where $\cosh(x/\delta)=2$, so its full width at half maximum is $2\delta\,\mathrm{arcosh}\,2$. The same wall thus has three different widths:

| Definition | Width | In units of $\delta$ |
|---|---|---|
| Tangent to $\theta$ | $\pi\delta$ | 3.14 |
| Half maximum of $\lvert m_y\rvert$ | $2\delta\,\mathrm{arcosh}\,2$ | 2.63 |
| Tangent to $m_z$ | $2\delta$ | 2 |

The product of (7) and (9) is $4\pi A$, and their quotient is $(4/\pi)K$. Once you have converted your width to $\Delta$, a width and an energy give you both constants:

$$A=\frac{\sigma_B\Delta}{4\pi},\qquad K=\frac{\pi\sigma_B}{4\Delta}. \tag{11}$$

## Problem 6. Changing one condition at a time

Find the least energy and the tangent width (a) when $\varphi$ is held at $0$, which defines a **Néel wall**, and (b) for a Bloch wall when a term $K_2\sin^4\theta$ with $K_2>0$ is added to the energy density of premise 3.

**Solution.** (a) With $\varphi=0$, equation (1) takes the form (2) with $K+K_d$ in place of $K$. Problems 3 to 5 then give

$$\sigma_N=\sigma_B\sqrt{1+\frac{K_d}{K}},\qquad \Delta_N=\frac{\Delta}{\sqrt{1+K_d/K}}. \tag{12}$$

In the infinite medium the Néel wall is therefore narrower than the Bloch wall and costs more energy.

(b) Write the anisotropy energy density as $g(\theta)=K\sin^2\theta\,(1+\kappa\sin^2\theta)$, with $\kappa=K_2/K$. The square can be completed as before:

$$A\theta'^2+g=\left(\sqrt A\,\theta'-\sqrt g\right)^2+2\sqrt{Ag}\;\theta' .$$

The minimum has $\theta'=\sqrt{g/A}$ and the energy $\sigma_2=2\int_0^\pi\sqrt{Ag}\,d\theta$. The substitution $u=\cos\theta$ gives

$$\sigma_2=2\sqrt{AK}\int_{-1}^{1}\sqrt{1+\kappa-\kappa u^2}\,du=\sigma_B\,f(\kappa),$$

$$f(\kappa)=\frac12\left[1+\frac{1+\kappa}{\sqrt\kappa}\arctan\sqrt\kappa\right]. \tag{13}$$

The slope at $\theta=\pi/2$ is $\sqrt{1+\kappa}/\delta$, so the tangent width is

$$\Delta_2=\frac{\Delta}{\sqrt{1+\kappa}}. \tag{14}$$

As $\kappa\to0$, $f$ tends to 1, and (7) and (9) are recovered. If you insert $\sigma_2$ and $\Delta_2$ into (11), you obtain the apparent constants $Af/\sqrt{1+\kappa}$ and $Kf\sqrt{1+\kappa}$ in place of $A$ and $K$.

## Problem 7. A model of bulk-like hcp cobalt

Represent bulk-like hcp Co by an infinite uniaxial crystal whose $c$ axis is assumed to be the easy axis $z$. Take the following round values, all of them assumed parameters, so that the results belong to the model and are not measured properties of cobalt.

| Assumed parameter | Value |
|---|---|
| Exchange stiffness $A$ | 3.0 × 10⁻¹¹ J/m |
| Anisotropy constant $K$ | 5.0 × 10⁵ J/m³ |
| Magnetisation $M_s$ | 1.4 × 10⁶ A/m |
| Nearest-neighbour distance $a$ | 0.25 nm |
| Second anisotropy constant $K_2$, for part (d) | 1.0 × 10⁵ J/m³ |

(a) Find the width and energy of the Bloch wall, and the thickness of the slab that holds a fraction 0.99 of the energy. (b) Bound the angle between neighbouring moments. (c) Compare with the Néel wall. (d) Find the effect of $K_2$.

**Solution.** (a) Equation (3) gives $\delta$ = 7.75 nm. By (9) and (7), the model's Bloch wall has the width **$\Delta$ = 24.3 nm** and the energy **$\sigma_B$ = 15.5 mJ/m²**.

You would read this wall as 15.5 nm wide from the tangent to $m_z$, and as 20.4 nm wide from the half maximum of $|m_y|$. Inverting (10) gives $L=2\delta\,\mathrm{artanh}\,p$, so the required slab is 41.0 nm thick.

(b) Neighbouring sites differ in $x$ by at most $a$, and (5) limits the slope to $1/\delta$. The angle $\psi$ between their moments is therefore at most $a/\delta$, which is 1.85 degrees. For a bond energy proportional to $1-\cos\psi$, Taylor's theorem gives

$$\frac{\psi^2}{2}-\frac{\psi^4}{24}\le1-\cos\psi\le\frac{\psi^2}{2}.$$

The quadratic form $\psi^2/2$, which corresponds to the squared gradient in premise 3, thus overstates such a bond energy by at most the fraction $\psi^2/12$ of its own value. In this wall that fraction does not exceed 8.7 × 10⁻⁵.

(c) The assumed magnetisation gives $K_d$ = 1.23 × 10⁶ J/m³, so $K_d/K$ = 2.46. By (12) the Néel wall has the width 13.1 nm and the energy 28.8 mJ/m², which is 1.86 times that of the Bloch wall.

(d) Here $\kappa$ = 0.20, and (13) gives $f$ = 1.064. Applying (11) to this wall would return a stiffness 2.9 % below the assumed $A$ and an anisotropy constant 17 % above the assumed $K$. By (13) and (14), the second anisotropy constant narrows the model's Bloch wall from 24.3 nm to 22.2 nm and raises its energy from 15.5 mJ/m² to 16.5 mJ/m².